# Why a deeper trap can carry a larger conductivity prefactor: a numerical check

```python
"""
Result under test: multiphonon release from a trap of depth E = p*hw has, when
cold, the prefactor A*exp(-S)*S**p/p!, which grows with depth while p < S.
This compensation reaches the conductivity if carriers must pass THROUGH the
traps, and cancels if the traps are side pockets of a conducting path.

Symbols: hw phonon quantum; S total Huang-Rhys factor = N modes * s each;
p number of quanta; beta = hw/kT; A golden-rule rate 2*pi*V^2/(hbar*hw);
b = exp(-beta*p); w hop rate between transport sites; m transport sites
per trap; a site spacing; n carrier density.
Energies in eV, temperatures in K, conductivities in S/cm.
"""
import itertools
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import ive

mp.mp.dps = 80
q_e = const.e
k_ev = const.k / const.e
hbar_ev = const.hbar / const.e

# Example inputs (rough phonon quantum of boron nitride, other values round)
hw = 0.17
S = 10.0
N_modes = 40
V = 1.0e-3
a = 2.0e-9
m = 4
w = 1.0e12
n_carrier = 1.0e22          # per m^3
eps_r = 4.0
field = 1.0e6               # V/m
mass_ratio = 0.5
T_use = 350.0
depths = [3, 4, 5, 6]
A = 2 * math.pi * V**2 / (hbar_ev * hw)
beta_use = hw / (k_ev * T_use)


def franck_condon(coupling, dim):
    """Squared overlaps of number states with displaced-oscillator states."""
    off = math.sqrt(coupling) * np.sqrt(np.arange(1, dim))
    H = np.diag(np.arange(dim, dtype=float)) + np.diag(off, 1) + np.diag(off, -1)
    return np.linalg.eigh(H)[1]**2


def absorb_sum(F, p, beta):
    i = np.arange(p, len(F))
    return -math.expm1(-beta) * np.sum(np.exp(-beta * i) * F[i - p, i])


def emit_sum(F, p, beta):
    i = np.arange(0, len(F) - p)
    return -math.expm1(-beta) * np.sum(np.exp(-beta * i) * F[i + p, i])


def ln_release(p, beta, coupling):
    """Log of the closed-form release rate divided by A."""
    z = coupling / math.sinh(beta / 2)
    return (-coupling / math.tanh(beta / 2) - beta * p / 2
            + z + math.log(ive(p, z)))


def tangent(p, beta, coupling):
    """Local activation energy (in hw) and log prefactor, by differences."""
    step = 1e-4 * beta
    slope = (ln_release(p, beta + step, coupling)
             - ln_release(p, beta - step, coupling)) / (2 * step)
    return -slope, ln_release(p, beta, coupling) - beta * slope


# --- Counting and coupling: explicit enumeration of phonon distributions
F_small = franck_condon(0.5, 80)
for p in range(1, 7):
    ways = [d for d in itertools.product(range(p + 1), repeat=4) if sum(d) == p]
    total = sum(math.prod(F_small[k, 0] for k in d) for d in ways)
    assert len(ways) == math.comb(4 + p - 1, p)
    assert abs(total / (math.exp(-2) * 2**p / math.factorial(p)) - 1) < 1e-9

# --- Four thermal modes combined by convolution against the closed form
Q = 30
single = np.array([absorb_sum(F_small, -k, 1.0) if k < 0
                   else emit_sum(F_small, k, 1.0) for k in range(-Q, Q + 1)])
combined = single
for _ in range(3):
    combined = np.convolve(combined, single)
for p in range(0, 7):
    assert abs(combined[4 * Q - p] / math.exp(ln_release(p, 1.0, 2.0)) - 1) < 1e-7

# --- Strong coupling, thermal sums, detailed balance
F_main = franck_condon(S, 200)
for beta in (beta_use, 2.0, 1.0):
    for p in depths:
        up = absorb_sum(F_main, p, beta)
        assert abs(up / math.exp(ln_release(p, beta, S)) - 1) < 1e-7
        assert abs(up / emit_sum(F_main, p, beta) * math.exp(beta * p) - 1) < 1e-7

# --- Temperature dependence of compensation for large S and p
for ratio_p in (0.45, 1.3):
    S_big = 400.0
    p_big = ratio_p * S_big
    for beta in (3.0, 2.0, 1.0):
        x = beta / 2
        root = math.sqrt(1 + (ratio_p * math.sinh(x))**2)
        h = -math.asinh(ratio_p * math.sinh(x)) + x * ratio_p * math.cosh(x) / root
        dE = 0.5 + ratio_p * math.cosh(x) / (2 * root)
        hi, lo = tangent(p_big + 0.5, beta, S_big), tangent(p_big - 0.5, beta, S_big)
        assert abs(hi[1] - lo[1] - h) < 0.01
        assert abs(hi[0] - lo[0] - dE) < 0.01
        assert (h > 0) == (ratio_p < 1)

kT_list = [0.05, 1 / beta_use, 0.5, 1.0, 2.0]
gains = [tangent(6, 1 / t, S)[1] - tangent(3, 1 / t, S)[1] for t in kT_list]
assert all(g1 > g2 > 0 for g1, g2 in zip(gains, gains[1:]))
reverse_gain = tangent(15, beta_use, S)[1] - tangent(12, beta_use, S)[1]
assert reverse_gain < 0

# --- A deeper trap never releases faster, at any temperature
for beta in np.geomspace(0.01, 15, 60):
    for p in range(0, 15):
        assert ln_release(p + 1, beta, S) < ln_release(p, beta, S)


# --- Conductivity from the stationary master equation in a field
def drift(size, bonds, x):
    """Mean velocity in a/s; bond = (i, j, rate ij, rate ji, displacement/a)."""
    M = mp.zeros(size)
    rates = []
    for i, j, kij, kji, d in bonds:
        f = mp.mpf(kij) * mp.exp(x * d / 2)
        r = mp.mpf(kji) * mp.exp(-x * d / 2)
        M[j, i] += f
        M[i, i] -= f
        M[i, j] += r
        M[j, j] -= r
        rates.append((i, j, f, r, d))
    for i in range(size):
        M[size - 1, i] = 1
    rhs = mp.zeros(size, 1)
    rhs[size - 1] = 1
    P = mp.lu_solve(M, rhs)
    return sum(d * (P[i] * f - P[j] * r) for i, j, f, r, d in rates)


def series_bonds(up, down):
    return ([(0, 1, up, down, 1)] + [(i, i + 1, w, w, 1) for i in range(1, m)]
            + [(m, 0, down, up, 1)])


def side_bonds(up, down):
    return ([(i, i + 1, w, w, 1) for i in range(1, m)]
            + [(m, 1, w, w, 1), (0, 1, up, down, 0)])


def to_sigma(v_per_x, T):
    return n_carrier * q_e**2 * a**2 * float(v_per_x) / (const.k * T) / 100


def network_sigma(p, T, builder, speed=1.0, x=mp.mpf(10)**-12):
    beta = hw / (k_ev * T)
    up = speed * A * absorb_sum(F_main, p, beta)
    down = speed * A * emit_sum(F_main, p, beta)
    return to_sigma(drift(m + 1, builder(up, down), x) / x, T)


side_prefactors = []
for p in depths:
    b = math.exp(-beta_use * p)
    up = A * math.exp(ln_release(p, beta_use, S))
    series_formula = to_sigma((m + 1)**2 / ((1 + m * b)
                              * (2 / up + (m - 1) / (b * w))), T_use)
    side_formula = to_sigma(m * b * w / (1 + m * b), T_use)
    assert abs(network_sigma(p, T_use, series_bonds) / series_formula - 1) < 1e-6
    side = network_sigma(p, T_use, side_bonds)
    assert abs(side / side_formula - 1) < 1e-6
    assert abs(network_sigma(p, T_use, side_bonds, speed=1e-3) / side - 1) < 1e-6
    side_prefactors.append(side / b)
side_ratio = side_prefactors[-1] / side_prefactors[0]
assert abs(side_ratio - 1) < 1e-3


def arrhenius(p, temperatures):
    y = [math.log(network_sigma(p, T, series_bonds) * T) for T in temperatures]
    slope, intercept = np.polyfit(1 / (k_ev * temperatures), y, 1)
    return -slope, intercept


def cold_prefactor(p):
    return (n_carrier * q_e**2 * ((m + 1) * a)**2 * A * math.exp(-S) * S**p
            / (2 * math.factorial(p) * const.k) / 100)


for p in depths:
    E_cold, ln_cold = arrhenius(p, np.linspace(150, 200, 5))
    assert abs(E_cold / (p * hw) - 1) < 2e-3
    assert abs(ln_cold - math.log(cold_prefactor(p))) < 0.03

fits = [arrhenius(p, np.linspace(300, 400, 6)) for p in depths]
E_fit = np.array([f[0] for f in fits])
ln_fit = np.array([f[1] for f in fits])
assert np.all(np.diff(E_fit) > 0) and np.all(np.diff(ln_fit) > 0)
E_MN = 1 / np.polyfit(E_fit, ln_fit, 1)[0]
T_iso = E_MN / k_ev
beta_iso = hw / E_MN
iso_ratio = math.exp(ln_release(6, beta_iso, S) - ln_release(3, beta_iso, S))

ways = [math.comb(N_modes + p - 1, p) for p in depths]
weights = [S**p / math.factorial(p) for p in depths]
span = (depths[-1] - depths[0]) * hw
E_count = span / math.log(ways[-1] / ways[0])
E_cold_MN = span / math.log(weights[-1] / weights[0])
assert E_count < E_cold_MN < E_MN


# --- Neglected effects
def band_capture(energy, width):
    """Capture line shape (times hw) for a Gaussian band of phonon quanta."""
    freq = np.linspace(1 - 4 * width, 1 + 4 * width, 321)
    share = np.exp(-((freq - 1) / width)**2 / 2)
    share *= S / share.sum()
    occ = 1 / np.expm1(beta_use * freq)
    dt = 0.02
    t = np.arange(0, 60, dt)
    phase = np.exp(-1j * np.outer(t, freq))
    g = phase @ (share * (occ + 1)) + phase.conj() @ (share * occ)
    shape = math.exp(-np.sum(share * (2 * occ + 1))) * (np.exp(g) - 1)
    shape[0] *= 0.5
    return float(np.sum(np.exp(1j * energy * t) * shape).real * dt / math.pi)


width = 0.2
band = [band_capture(p, width) for p in depths]
assert all(y > x > 0 for x, y in zip(band, band[1:]))
band_ratio = band[-1] / band[0]
line_ratio = emit_sum(F_main, 6, beta_use) / emit_sum(F_main, 3, beta_use)


def growth_ratio(rise):
    """Cold prefactor ratio p=6 to p=3 if S rises by 'rise' per quantum."""
    S6 = S + 3 * rise
    return math.exp(S - S6) * S6**6 / S**3 * math.factorial(3) / math.factorial(6)


pf_lowering = math.sqrt(q_e * field / (math.pi * const.epsilon_0 * eps_r))
pf_factor = math.exp(pf_lowering / (k_ev * T_use))
x_field = mp.mpf(field * a / (k_ev * T_use))
nonlinear = max(abs(network_sigma(p, T_use, series_bonds, x=x_field)
                    / network_sigma(p, T_use, series_bonds) - 1) for p in depths)
direct = []
for p in depths:
    kappa = math.sqrt(2 * mass_ratio * const.m_e * p * hw * q_e) / const.hbar
    ln_direct = -2 * kappa * m * a + ln_release(0, beta_use, 2 * S)
    direct.append(2 * math.exp(ln_direct - ln_release(p, beta_use, S)))
filling = n_carrier * ((m + 1) * a)**3
repulsion = q_e * n_carrier**(1 / 3) / (4 * math.pi * const.epsilon_0 * eps_r)
bottleneck = max((m - 1) * A * emit_sum(F_main, p, beta_use) / (2 * w) for p in depths)

print(f"phonon quantum {hw:.2f} eV; S {S:.0f}; modes {N_modes}; s {S/N_modes:.2f}")
print(f"relaxation energy S*hw {S*hw:.2f} eV; V {V*1e3:.1f} meV")
print(f"spacing a {a*1e9:.1f} nm; m {m}; trap spacing L {(m+1)*a*1e9:.1f} nm")
print(f"hop rate w {w:.1e} /s; carriers {n_carrier*1e-6:.1e} cm^-3")
print(f"T {T_use:.0f} K; kT {k_ev*T_use:.5f} eV; hw/kT {beta_use:.3f}")
print(f"phonon occupation {1/math.expm1(beta_use):.5f}; A {A:.3e} /s")
for k, p in enumerate(depths):
    up = A * absorb_sum(F_main, p, beta_use)
    down = A * emit_sum(F_main, p, beta_use)
    print(f"p={p}: depth {p*hw:.2f} eV; ways {ways[k]}; S^p/p! {weights[k]:.1f}")
    print(f"  350 K: release {up:.3e} /s; capture {down:.3e} /s")
    print(f"  350 K: series sigma {network_sigma(p, T_use, series_bonds):.3e} S/cm")
    print(f"  300-400 K fit: Ea {E_fit[k]:.4f} eV; prefactor {math.exp(ln_fit[k]):.3e} S K/cm")
    print(f"  cold-limit prefactor {cold_prefactor(p):.3e} S K/cm")
print(f"prefactor ratio p=6/p=3, fit {math.exp(ln_fit[-1]-ln_fit[0]):.2f}")
print(f"prefactor ratio p=6/p=3, cold limit {weights[-1]/weights[0]:.2f}")
print(f"ways ratio p=6/p=3 {ways[-1]/ways[0]:.1f}")
print(f"E_MN: fit {E_MN:.3f} eV; cold {E_cold_MN:.3f} eV; bare count {E_count:.3f} eV")
print(f"temperature E_MN/k from the regression slope {T_iso:.0f} K")
print(f"true release ratio p=6/p=3 at that temperature {iso_ratio:.3f}")
for t, g in zip(kT_list, gains):
    print(f"kT/hw {t:.3f}: local prefactor ratio p=6/p=3 {math.exp(g):.3f}")
print(f"350 K local prefactor ratio p=15/p=12 {math.exp(reverse_gain):.3f}")
print(f"side-pocket prefactor ratio p=6/p=3 {side_ratio:.5f}")
print(f"largest (m-1)*capture/(2w) {bottleneck:.2e}")
print(f"phonon spread {width*hw*1e3:.0f} meV: capture ratio p=6/p=3 {band_ratio:.2f}")
print(f"same ratio without spread, 350 K {line_ratio:.2f}")
print(f"cold ratio if S rises 1 per quantum {growth_ratio(1):.2f}; 2: {growth_ratio(2):.2f}")
print(f"field {field*1e-8:.2f} MV/cm; relative permittivity {eps_r:.1f}")
print(f"Poole-Frenkel lowering for an isolated charged trap {pf_lowering:.4f} eV; rate factor {pf_factor:.2f}")
print(f"largest field nonlinearity of sigma {100*nonlinear:.2f} %")
print(f"direct tunnelling/series current, largest {max(direct):.1e} (mass {mass_ratio} m_e)")
print(f"trap filling {100*filling:.1f} %; carrier repulsion {repulsion*1e3:.1f} meV")
print(f"weak-coupling measure A*hbar/hw {A*hbar_ev/hw:.2e}")
print("PASS")
```

Running it gives:

```
phonon quantum 0.17 eV; S 10; modes 40; s 0.25
relaxation energy S*hw 1.70 eV; V 1.0 meV
spacing a 2.0 nm; m 4; trap spacing L 10.0 nm
hop rate w 1.0e+12 /s; carriers 1.0e+16 cm^-3
T 350 K; kT 0.03016 eV; hw/kT 5.636
phonon occupation 0.00358; A 5.615e+10 /s
p=3: depth 0.51 eV; ways 11480; S^p/p! 166.7
  350 K: release 1.981e+01 /s; capture 4.370e+08 /s
  350 K: series sigma 5.257e-13 S/cm
  300-400 K fit: Ea 0.5146 eV; prefactor 4.745e-03 S K/cm
  cold-limit prefactor 3.950e-03 S K/cm
p=4: depth 0.68 eV; ways 123410; S^p/p! 416.7
  350 K: release 1.741e-01 /s; capture 1.077e+09 /s
  350 K: series sigma 4.616e-15 S/cm
  300-400 K fit: Ea 0.6823 eV; prefactor 1.082e-02 S K/cm
  cold-limit prefactor 9.875e-03 S K/cm
p=5: depth 0.85 eV; ways 1086008; S^p/p! 833.3
  350 K: release 1.231e-03 /s; capture 2.137e+09 /s
  350 K: series sigma 3.260e-17 S/cm
  300-400 K fit: Ea 0.8510 eV; prefactor 2.046e-02 S K/cm
  cold-limit prefactor 1.975e-02 S K/cm
p=6: depth 1.02 eV; ways 8145060; S^p/p! 1388.9
  350 K: release 7.281e-06 /s; capture 3.544e+09 /s
  350 K: series sigma 1.924e-19 S/cm
  300-400 K fit: Ea 1.0202 eV; prefactor 3.296e-02 S K/cm
  cold-limit prefactor 3.292e-02 S K/cm
prefactor ratio p=6/p=3, fit 6.95
prefactor ratio p=6/p=3, cold limit 8.33
ways ratio p=6/p=3 709.5
E_MN: fit 0.261 eV; cold 0.241 eV; bare count 0.078 eV
temperature E_MN/k from the regression slope 3032 K
true release ratio p=6/p=3 at that temperature 0.240
kT/hw 0.050: local prefactor ratio p=6/p=3 8.333
kT/hw 0.177: local prefactor ratio p=6/p=3 6.975
kT/hw 0.500: local prefactor ratio p=6/p=3 1.479
kT/hw 1.000: local prefactor ratio p=6/p=3 1.064
kT/hw 2.000: local prefactor ratio p=6/p=3 1.010
350 K local prefactor ratio p=15/p=12 0.380
side-pocket prefactor ratio p=6/p=3 1.00000
largest (m-1)*capture/(2w) 5.32e-03
phonon spread 34 meV: capture ratio p=6/p=3 6.78
same ratio without spread, 350 K 8.11
cold ratio if S rises 1 per quantum 2.00; 2: 0.35
field 0.01 MV/cm; relative permittivity 4.0
Poole-Frenkel lowering for an isolated charged trap 0.0379 eV; rate factor 3.52
largest field nonlinearity of sigma 0.42 %
direct tunnelling/series current, largest 3.3e-17 (mass 0.5 m_e)
trap filling 1.0 %; carrier repulsion 7.8 meV
weak-coupling measure A*hbar/hw 2.17e-04
PASS
```
